Concavity of the Hartree–Fock energy in fractional electron number

1. Premises and definitions

The electrons are non-relativistic and move in the field of fixed nuclei. Formulas are written in atomic units. The spin orbitals φ_p are real and orthonormal, and they are drawn from a fixed space whose dimension is finite and larger than the number of electrons. The operator h of kinetic energy and nuclear attraction has the matrix elements h_pq. The two-electron integrals are

⟨pq|rs⟩ = ∬ φ_p(1) φ_q(2) r₁₂⁻¹ φ_r(1) φ_s(2) d1 d2,
⟨pq‖rs⟩ = ⟨pq|rs⟩ − ⟨pq|sr⟩,

where the integrations include the spin sums. For real orbitals these definitions give

⟨pq‖rs⟩ = −⟨pq‖sr⟩ = −⟨qp‖rs⟩ = ⟨rs‖pq⟩.   (1)

An integral with two equal indices on the same side therefore vanishes, while a diagonal integral of two different orbitals is the integral of a positive weight times a square:

⟨pp‖rs⟩ = ⟨rs‖pp⟩ = 0,
⟨pq‖pq⟩ = ½ ∬ [φ_p(1)φ_q(2) − φ_q(1)φ_p(2)]² r₁₂⁻¹ d1 d2 > 0 for p ≠ q.   (2)

We extend the Hartree–Fock energy to occupation numbers 0 ≤ n_p ≤ 1 by the definition

ℰ = Σ_p n_p h_pp + ½ Σ_pq n_p n_q ⟨pq‖pq⟩.   (3)

When every n_p is 0 or 1, this is the expectation value of the Hamiltonian in a Slater determinant. In terms of the density matrix γ = Σ_p n_p |φ_p⟩⟨φ_p|, written in any orthonormal basis, the energy and the Fock matrix F are

ℰ[γ] = Σ_pq h_pq γ_qp + ½ Σ_pqrs ⟨pq‖rs⟩ γ_rp γ_sq,
F_pr = h_pr + Σ_qs ⟨pq‖rs⟩ γ_sq.

Since ℰ is quadratic in γ, a symmetric change Δ of the density matrix gives, with no remainder,

ℰ[γ + Δ] = ℰ[γ] + Σ_pq F_pq Δ_qp + ½ Σ_pqrs ⟨pq‖rs⟩ Δ_rp Δ_sq.   (4)

The Hartree–Fock energy for a given electron number, integer or not, is defined as the minimum of (3) over the orbitals and over the occupations with that sum. The minimum exists because ℰ is continuous and the variables range over a compact set.

At this minimum at most one occupation is fractional. To see this, keep the orbitals fixed and move an amount τ of occupation from φ_q to φ_p. Equation (4) with Δ_pp = τ and Δ_qq = −τ gives

ℰ(τ) = ℰ(0) + τ(F_pp − F_qq) − τ²⟨pq‖pq⟩.   (5)

If n_p and n_q both lay strictly between 0 and 1, small τ of either sign would be allowed. The linear term is non-positive for one of the two signs and the quadratic term is negative by (2), so the energy could be lowered.

2. Concavity between neighbouring integers

Let N be a positive integer, and let the electron number be N − 1 + n with 0 ≤ n ≤ 1. By the last result it suffices to take N − 1 orbitals φ_j with occupation 1 and one orbital φ_i with occupation n_i = n. We write φ for such a list of N orthonormal orbitals and Ω for the set of all admissible lists.

The term of (3) that is quadratic in n is ½n²⟨ii‖ii⟩, and it vanishes by (2): the exchange of an orbital with itself cancels its Coulomb self-repulsion. At fixed orbitals the energy is thus affine in n,

ℰ(φ, n) = U(φ) + n e(φ),   (6)

U(φ) = Σ_j h_jj + ½ Σ_jk ⟨jk‖jk⟩,
e(φ) = h_ii + Σ_j ⟨ij‖ij⟩ = F_ii.

Here j and k run over the N − 1 full orbitals. The identity e = F_ii holds for every n, because the contribution n⟨ii‖ii⟩ to F_ii is zero. The relaxed energy is

E(n) = min over φ in Ω of [U(φ) + n e(φ)].   (7)

U is the energy of the determinant built from the φ_j, and U + e is the energy of the determinant with φ_i added. Hence E(0) = E_(N−1) and E(1) = E_N are the Hartree–Fock ground-state energies for N − 1 and N electrons.

Take n = λn₁ + (1 − λ)n₂ with 0 ≤ λ ≤ 1, and let φ* be a minimiser at n. Because (6) is affine,

E(n) = ℰ(φ*, n) = λ ℰ(φ*, n₁) + (1 − λ) ℰ(φ*, n₂).

The set Ω does not depend on the occupation, so φ* is an admissible trial list at n₁ and at n₂. Its energies there cannot lie below the minima, and therefore

E(λn₁ + (1 − λ)n₂) ≥ λE(n₁) + (1 − λ)E(n₂).   (8)

This is the statement that E(n) is concave on 0 ≤ n ≤ 1: its graph lies on or above each of its chords. The proof needs neither differentiability nor a unique minimiser. In particular the deviation from the chord between the two integers,

D(n) = E(n) − (1 − n)E_(N−1) − nE_N,   (9)

is concave and non-negative, and it vanishes at both ends. If D is positive at one point, it lies above the two chords joining that point to the ends and is positive throughout the interior. If D vanishes at an interior point, the proof of (8) shows that one list φ* minimises the energy at both integers, so that the orbitals need not relax when the electron is added.

The proof of (8) holds for any compact Ω that is independent of n, which allows two kinds of restriction. First, some full orbitals may be frozen; their Coulomb and exchange operators are then included in h and their constant energy is dropped. Second, each orbital may be confined to a preassigned symmetry block, with a fixed spin projection and fixed parities under reflections that leave h unchanged. F then has no elements between blocks. In that case the orbital rotations below are taken within blocks, and the highest occupied and lowest empty orbitals are those of the block of φ_i.

3. The slope is an orbital energy

Rotate two orbitals into each other, φ_p → φ_p cos θ + φ_q sin θ and φ_q → φ_q cos θ − φ_p sin θ. To first order the density matrix changes by Δ_pq = Δ_qp = (n_p − n_q)θ, and by (4) the energy changes by 2(n_p − n_q)θF_pq. At a minimum F_pq must therefore vanish between orbitals of different occupation. Within a group of equal occupation F can be diagonalised without changing γ. This gives canonical orbitals with F_pq = ε_p δ_pq. For 0 < n < 1 the orbital φ_i forms a group by itself, so it is an eigenvector of F and e(φ) = ε_i.

Let φ(n) denote a minimiser at n. Using it as a trial list at another occupation n′ gives

E(n′) ≤ E(n) + (n′ − n) e(φ(n)).   (10)

For n′ > n, this inequality and the one with n and n′ interchanged enclose the difference quotient:

e(φ(n′)) ≤ [E(n′) − E(n)]/(n′ − n) ≤ e(φ(n)).   (11)

The function e is bounded on Ω, so (11) shows that E is continuous. Now let n′ decrease to n. By compactness the lists φ(n′) have limit points, and by continuity each limit point is a minimiser at n. The lower bound in (11) thus has no limit below the smallest value of e among the minimisers at n. The upper bound holds for every such minimiser, including the one with the smallest e. The right derivative of E therefore equals this smallest value. The same argument from the other side shows that the left derivative equals the largest value of e among the minimisers. Wherever the minimisers share one value of e, the two derivatives agree:

dE/dn = ε_i(n).   (12)

At the integers the choice of φ_i needs attention. At n = 0 the energy does not depend on φ_i, which may be any unit vector orthogonal to the occupied orbitals of the (N − 1)-electron ground state. By the Rayleigh–Ritz principle the smallest value of e = F_ii is the energy ε_L(N − 1) of the lowest unoccupied orbital (LUMO). At n = 1 the energy is invariant under rotations among the N occupied orbitals, so φ_i may be any unit vector in their span. The largest value of F_ii is then the energy ε_H(N) of the highest occupied orbital (HOMO). The one-sided slopes at the ends of the interval are

E′(0) = ε_L(N − 1),   E′(1) = ε_H(N).   (13)

If several determinants share the lowest energy, ε_L means the smallest and ε_H the largest value found among them.

4. Bounds on the ionisation energy

The ΔSCF ionisation energy is the difference of two separately minimised energies, I = E_(N−1) − E_N; no sign is assumed for it. Apply (10) once with n = 0 and n′ = 1, choosing φ_i as the LUMO, and once with n = 1 and n′ = 0, choosing φ_i as the HOMO:

E_N ≤ E_(N−1) + ε_L(N − 1),
E_(N−1) ≤ E_N − ε_H(N).

Solving each for I gives

−ε_H(N) ≥ I ≥ −ε_L(N − 1).   (14)

The two margins in (14) are

R₋ = −ε_H(N) − I = [E_N − ε_H(N)] − E_(N−1),
R₊ = I + ε_L(N − 1) = [E_(N−1) + ε_L(N − 1)] − E_N.

By (6), each square bracket is the energy of a determinant in which one electron has been removed or added with the orbitals held fixed. R₋ and R₊ are thus the energies released by orbital relaxation after removal and after addition. Using (10) from each end to a general point of the interval, and subtracting the chord, bounds the deviation by the same two energies:

0 ≤ D(n) ≤ min[nR₊, (1 − n)R₋].   (15)

5. Curvature at integer filling

Take as reference the ground-state determinant at one end of the interval, with energy E_ref, density matrix γ⁽⁰⁾ and canonical orbitals. In this section j and k label all its occupied orbitals, and a and c label its empty ones. Let δ be the change of n_i from its integer value. At the lower end δ = n ≥ 0 and i is the LUMO; at the upper end δ = n − 1 ≤ 0 and i is the HOMO. In both cases (6) can be written

ℰ = ℰ[γ] + δ F_ii,   (16)

where γ is the density matrix of a determinant with the integer electron number, and F is built from this γ.

We add three premises. The ground-state density matrix γ⁽⁰⁾ is unique in the admissible set, the eigenvalue ε_i is non-degenerate in its block, and the matrix M defined in (18) below, which is positive semidefinite at any minimum, is positive definite.

Step 1: the density matrix. Every determinant near the reference is obtained by applying exp(K) to the orbitals, where K is real and antisymmetric with the elements K_aj = −K_ja = κ_aj and no others. Then

γ = exp(K) γ⁽⁰⁾ exp(−K) = γ⁽⁰⁾ + γ⁽¹⁾ + γ⁽²⁾ + O(κ³),

with γ⁽¹⁾ = [K, γ⁽⁰⁾] and γ⁽²⁾ = ½[K, γ⁽¹⁾]. Since γ⁽⁰⁾ is the unit matrix on the occupied space and zero on the empty space, the non-zero elements are

γ⁽¹⁾_aj = γ⁽¹⁾_ja = κ_aj,
γ⁽²⁾_ac = Σ_j κ_aj κ_cj,   γ⁽²⁾_jk = −Σ_a κ_aj κ_ak.

Step 2: the energy of the determinant. Insert Δ = γ⁽¹⁾ + γ⁽²⁾ in (4). The reference Fock matrix is diagonal, so γ⁽¹⁾ drops out of the term linear in Δ, and γ⁽²⁾ contributes Σ_aj (ε_a − ε_j)κ_aj². To second order the term quadratic in Δ contains γ⁽¹⁾ twice and equals

½ Σ_aj,ck κ_aj κ_ck (⟨ac‖jk⟩ + ⟨jk‖ac⟩ + ⟨ak‖jc⟩ + ⟨jc‖ak⟩).

By (1) the first two integrals are equal, and so are the last two. Treating the pair aj as one index, we obtain

ℰ[γ] = E_ref + κᵀMκ + O(κ³),   (17)

M = A + B,
A_aj,ck = (ε_a − ε_j) δ_ac δ_jk + ⟨ak‖jc⟩,
B_aj,ck = ⟨ac‖jk⟩.   (18)

M is the real orbital Hessian, normalised so that the matrix of second derivatives with respect to κ is 2M.

Step 3: the choice of φ_i. At fixed γ the orbital φ_i can still be rotated within the empty space (δ > 0) or within the occupied space (δ < 0). These rotations leave the first term of (16) unchanged. Minimising the second term makes F_ii the lowest eigenvalue of F in the empty space, or the highest in the occupied space. Call this eigenvalue ε(κ). In the rotated orbitals the Fock matrix is

exp(−K) F[γ] exp(K) = F + [F, K] + G + O(κ²),
G_pr = Σ_qs ⟨pq‖rs⟩ γ⁽¹⁾_sq,

where F on the right is the reference matrix. Because ε_i is non-degenerate, ε(κ) is smooth near κ = 0, and its first-order change is the ii element of the perturbation. The commutator of the diagonal matrix F with K has no diagonal elements. The remaining term is

G_ii = Σ_aj κ_aj (⟨ia‖ij⟩ + ⟨ij‖ia⟩) = 2 Σ_aj κ_aj ⟨ai‖ji⟩,

again by (1). Hence

ε(κ) = ε_i + 2bᵀκ + O(κ²),   b_aj = ⟨ai‖ji⟩.   (19)

The vector b consists of the occupied–empty elements of the Coulomb and exchange field of φ_i. By (2), its components with j = i or a = i vanish.

Step 4: minimisation. Equations (16), (17) and (19) combine to

ℰ = E_ref + δ ε_i + κᵀMκ + 2δ bᵀκ + O(κ³) + O(δκ²).

Since γ⁽⁰⁾ is unique and limits of minimisers are minimisers, the minimum for small δ lies near κ = 0. The condition for a stationary point is Mκ + δb = 0 to leading order. As M is invertible, the implicit function theorem gives one smooth solution,

κ = −δ M⁻¹b + O(δ²).   (20)

At this point κᵀMκ = δ² bᵀM⁻¹b and 2δ bᵀκ = −2δ² bᵀM⁻¹b to second order, and both remainders are of third order. Thus

E = E_ref + δ ε_i − δ² bᵀM⁻¹b + O(δ³).

Inserting (20) in (19) gives the orbital energy as ε_i − 2δ bᵀM⁻¹b + O(δ²), in agreement with (12). The one-sided curvature at integer filling is therefore

d²E/dn_i² = dε_i/dn_i = −2 bᵀ(A + B)⁻¹b ≤ 0.   (21)

The sign follows because the inverse of a positive definite matrix is positive definite, and equality holds if and only if b = 0. If b ≠ 0 at either end of the interval, D is not identically zero. It is then positive throughout the interior, and (15) makes both inequalities in (14) strict.

6. Two consequences

The slope jumps upward at an integer. Let the N-electron ground state be unique up to symmetry, and let the variation be free of block restrictions. Moving one electron from its HOMO j to its LUMO a produces another determinant, whose energy cannot be lower. Equation (5) with τ = 1 then gives

ε_L(N) − ε_H(N) ≥ ⟨aj‖aj⟩ > 0.   (22)

By (13), the left side is the slope just above N minus the slope just below N. A concave function cannot have an increasing slope, so concavity does not extend across an integer. As a function of electron number, the Hartree–Fock energy is a chain of concave arcs that meet in upward jumps of slope.

A shared electron localises. Consider two fragments X and Y in the limit of infinite separation, in which all integrals and interactions connecting them vanish. Form a determinant from full orbitals on each fragment and one further orbital

ψ = √n φ_X + √(1 − n) φ_Y,

where φ_X and φ_Y are normalised, lie on their own fragments and are orthogonal to the full orbitals. The orbital ψ adds the energy h_ψψ + Σ_j ⟨ψj‖ψj⟩. The cross terms between the fragments vanish, so this equals n e_X + (1 − n)e_Y. The total energy is then (U_X + n e_X) + (U_Y + (1 − n)e_Y), and minimising over the orbitals of each fragment gives

E_XY(n) = E_X(n) + E_Y(1 − n).   (23)

Both terms are concave in n. Their sum lies on or above its chord, so its minimum is attained at n = 0 or n = 1, where each fragment has an integer electron number. For identical fragments the two ends have the same energy, and sharing the electron costs

E_XY(n) − E_XY(0) = D(n) + D(1 − n).   (24)

When b ≠ 0 this cost is positive for 0 < n < 1. The symmetric state with half an electron on each fragment then lies 2D(½) above the two localised states.

7. Illustration: a carbon atom between 5 and 7 electrons

The model. The nuclear charge is Z = 6. Radial functions include the factor r and are normalised with the measure dr. The doubly occupied 1s and 2s orbitals are frozen. They are obtained by orthonormalising r exp(−ζ_1s r) and r² exp(−ζ_2s r), with the assumed exponents ζ_1s = 5.7 and ζ_2s = 1.6. The 2p orbitals are expanded in two normalised functions χ₁ and χ₂ of the form r² exp(−ζr), with the assumed exponents ζ₁ = 1.0 and ζ₂ = 2.5. All exponents are in inverse bohr, and all results below belong to this model.

The 2p electrons have spin up and occupy the blocks p_x, p_y and p_z, with one orbital in each. The ion C⁺ has p_x filled. Between 5 and 6 electrons p_y is filled gradually, and between 6 and 7 electrons p_z is.

The integrals. For radial functions t₁, …, t₄ define

[t₁t₂|t₃t₄]_L = ∬ t₁(r)t₂(r) (r_<^L / r_>^(L+1)) t₃(r′)t₄(r′) dr dr′,

where r_< and r_> are the smaller and the larger of r and r′. For the products r^μ exp(−αr) and r′^ν exp(−βr′), splitting the region at r = r′ and integrating first over the larger radius gives T(μ, α; ν, β) + T(ν, β; μ, α), with

T(μ, α; ν, β) = Σ_s (μ−L−1)! (ν+L+s)! / [s! α^(μ−L−s) (α+β)^(ν+L+s+1)]

and s running from 0 to μ − L − 1. The multipole expansion of 1/r₁₂ and the angular integrations give the one-electron matrix, including the frozen shells σ = 1s, 2s, as

h(t₁, t₂) = ∫ t₁ (−½ d²/dr² + 1/r² − Z/r) t₂ dr + Σ_σ (2[t₁t₂|σσ]₀ − (1/3)[t₁σ|σt₂]₁).

With t₁ and t₂ in one p block and t₃ and t₄ in another, they give the antisymmetrised integral ⟨t₁t₃‖t₂t₄⟩ as

W(t₁t₂; t₃t₄) = [t₁t₂|t₃t₄]₀ − (2/25)[t₁t₂|t₃t₄]₂ − (3/25)[t₁t₄|t₃t₂]₂.

The minimisation. Let χ₊ and χ₋ be the normalised sum and difference χ₁ ± χ₂. The radial function of a full 2p orbital and its orthogonal partner are

u = χ₊ cos θ + χ₋ sin θ,   v = χ₋ cos θ − χ₊ sin θ.

Let m be the number of full 2p orbitals, so that m = 1 in the first interval and m = 2 in the second. For m = 2 we give both the same radial function u, a restriction that is independent of n and so preserves (8). The best radial function w of the fractional orbital is the lower eigenvector of the 2 × 2 matrix h(t, t′) + mW(tt′; uu), where t and t′ run over χ₊ and χ₋. With e_m(θ) its eigenvalue, (7) becomes

E(n) = min over θ of [m h(u, u) + ½m(m − 1)W(uu; uu) + n e_m(θ)].   (25)

At n = 1 the minimum has w = u in both intervals, so the two intervals join in the same six-electron state. The results follow, with energies in eV.

From C⁺ to C (5 + n electrons):

n | E − E₆ | ε_i | D
0 | 11.517 | -11.011 | 0
1/4 | 8.735 | -11.251 | 0.097
1/2 | 5.890 | -11.508 | 0.132
3/4 | 2.980 | -11.779 | 0.100
1 | 0 | -12.060 | 0

From C to C⁻ (6 + n electrons):

n | E − E₆ | ε_i | D
0 | 0 | -0.057 | 0
1/4 | -0.051 | -0.355 | 0.116
1/2 | -0.178 | -0.664 | 0.156
3/4 | -0.384 | -0.982 | 0.118
1 | -0.670 | -1.305 | 0

Within each interval the slope ε_i falls and D is positive in the interior. At six electrons the slope jumps upward by 12.003 eV, which exceeds the HOMO–LUMO integral ⟨aj‖aj⟩ = 11.511 eV, as in (22).

The curvatures. At an integer electron number N there are N − 4 occupied 2p orbitals, each with one rotation u → v in its block. In a diagonal element of (18), B vanishes by (2), and ⟨aj‖ja⟩ cancels the contribution of orbital j to ε_a. The diagonal elements d and the off-diagonal elements g of M are therefore

d = h(v, v) − h(u, u) + (N − 5)[W(vv; uu) − W(uu; uu)],
g = W(vu; uv) + W(vu; vu).

By (19), the component of b is b₀ = W(vu; ww) for each occupied block other than that of φ_i, and zero for the block of φ_i. Inverting M in (21) gives four cases:

N = 5, adding: b = (b₀), E″ = −2b₀²/d.
N = 6, removing: b = (b₀, 0), E″ = −2b₀²d/(d² − g²).
N = 6, adding: b = (b₀, b₀), E″ = −4b₀²/(d + g).
N = 7, removing: b = (b₀, b₀, 0), E″ = −4b₀²d/[(d − g)(d + 2g)].

In the last two cases M and b are unchanged when p_x and p_y are interchanged. The response (20) is then the same in both blocks, so the common radial function in (25) does not alter the curvature. The next table, in eV, compares (21) with the central second difference of (25), taken with a step of 0.01 in n and with (25) continued beyond the ends of the interval.

Case | d | g | b₀ | E″ from (21) | second difference
5, adding | 25.56 | none | -3.439 | -0.925 | -0.925
6, removing | 24.96 | 5.232 | -3.683 | -1.137 | -1.137
6, adding | 24.96 | 5.232 | -2.973 | -1.170 | -1.170
7, removing | 25.67 | 4.688 | -3.056 | -1.304 | -1.304

The eigenvalues of M are d for N = 5, d ± g for N = 6, and d + 2g and d − g (twice) for N = 7. All are positive, as Section 5 requires, and all four curvatures are negative. The inequalities (14) are accordingly strict. In the order −ε_H(N) > I > −ε_L(N − 1) they read

N = 6: 12.060 eV > 11.517 eV > 11.011 eV,
N = 7: 1.305 eV > 0.670 eV > 0.057 eV.

Finally, take two such atoms at infinite separation. By (24), sharing 11 electrons equally between them costs 0.263 eV relative to the localised pair C⁺ + C, and sharing 13 electrons equally costs 0.313 eV relative to C + C⁻.